**Acoustic deformation-potential mobility: a numerical test**

The program tests the rate W = m^(3/2) Ξ² kT √(2E)/(πħ⁴ρv²) and the nondegenerate mobility μ = 2√(2π) eħ⁴ρv²/[3m^(5/2) Ξ² (kT)^(3/2)]. Here m is the effective mass, Ξ the deformation potential, ρ the mass density, v the longitudinal sound speed, T the temperature, k Boltzmann's constant, E the electron energy and e the elementary charge. It asserts that oscillator matrix elements found by diagonalization have the expected thermal averages, and that a golden-rule integral with full phonon energies agrees with the rate formula within 1% at E = kT. It also asserts that a variational solution of the inelastic Boltzmann equation agrees with the mobility formula within 2% at 300 K, and that its mass and temperature exponents lie within 0.03 of −5/2 and −3/2. For rough parameters in the regime of gallium nitride, the formula gives 2.08 × 10⁴ cm²/Vs at 300 K, and the inelastic solution gives 2.09 × 10⁴ cm²/Vs. The computed exponents are −2.495 and −1.503. A reciprocal sum with estimates of the polar optical, piezoelectric and impurity mobilities gives about 1700 cm²/Vs. This is a rough figure, since such a sum overestimates the combined mobility, but it shows that the acoustic value is only a partial mobility.

## Program and output

```python
"""
RESULT UNDER TEST: acoustic deformation-potential scattering, nondegenerate band
  W(E) = m^(3/2) Xi^2 kT sqrt(2E) / (pi hbar^4 rho v^2)
  mu   = 2 sqrt(2 pi) e hbar^4 rho v^2 / (3 m^(5/2) Xi^2 (kT)^(3/2))
m: effective mass, Xi: deformation potential, rho: mass density,
v: longitudinal sound speed, T: temperature, E: electron energy,
W: total scattering rate, mu: mobility. SI units inside, device units in print.
Thermal wave number kth = sqrt(2 m kT)/hbar; sound ratio s = v/sqrt(2kT/m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, expit

hbar, kB, e = const.hbar, const.k, const.e
eps0, m0, pi = const.epsilon_0, const.m_e, np.pi

# Rough parameters in the regime of gallium nitride
mass_ratio, Xi_eV, rho, v, T = 0.20, 8.0, 6100.0, 8000.0, 300.0
m, Xi, kT = mass_ratio * m0, Xi_eV * e, kB * T
density = 1e22                       # electrons and ionized donors, m^-3
eps_static, eps_high, phonon_eV = 8.9, 5.3, 0.092
coupling_K2 = 0.02                   # piezoelectric coupling, squared
gap_eV, m_par, m_perp = 3.4, 0.20, 0.22


def rate_formula(E, mass, temp):
    return (mass**1.5 * Xi**2 * kB * temp * np.sqrt(2 * E)
            / (pi * hbar**4 * rho * v**2))


def mobility_formula(mass, temp):
    return (2 * np.sqrt(2 * pi) * e * hbar**4 * rho * v**2
            / (3 * mass**2.5 * Xi**2 * (kB * temp)**1.5))


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


# --- Oscillator matrix elements by diagonalization (hbar = M = omega = 1)
grid = np.linspace(-12, 12, 1201)
h = grid[1] - grid[0]
levels, states = eigh_tridiagonal(
    1 / h**2 + grid**2 / 2, -0.5 / h**2 * np.ones(grid.size - 1),
    select='i', select_range=(0, 33))
x2 = (states.T @ (grid[:, None] * states))**2
beta = 0.5
prob = np.exp(-beta * np.arange(33))
prob /= prob.sum()
absorb = sum(prob[n] * x2[n - 1, n] for n in range(1, 33))
emit = sum(prob[n] * x2[n + 1, n] for n in range(33))
bose = 1 / np.expm1(beta)
assert abs(absorb / (bose / 2) - 1) < 2e-3
assert abs(emit / ((bose + 1) / 2) - 1) < 2e-3


# --- Golden rule with broadened energy conservation, at E = kT
def golden_rule(width=0.02):
    """Total rate and momentum-loss rate; phonon energy and Bose number kept."""
    kth = np.sqrt(2 * m * kT) / hbar
    s = v / np.sqrt(2 * kT / m)
    nq, nc, qmax = 1200, 2500, 2.6
    q = ((np.arange(nq) + 0.5) * qmax / nq)[:, None]
    c = (-1 + (np.arange(nc) + 0.5) * 2 / nc)[None, :]
    cell = qmax / nq * 2 / nc
    number = 1 / np.expm1(2 * s * q)
    norm = width * np.sqrt(2 * pi)
    pref = (2 * pi / hbar) / (4 * pi**2) * Xi**2 * hbar / (2 * rho * v)
    pref *= kth**4 / kT
    total = loss = 0.0
    for sign, occupation in ((1, number), (-1, number + 1)):
        mismatch = sign * 2 * q * c + q**2 - sign * 2 * s * q
        delta = np.exp(-0.5 * (mismatch / width)**2) / norm
        term = pref * q**3 * occupation * delta * cell
        total += term.sum()
        loss += (term * (-sign * q * c)).sum()
    return total, loss


W_formula = rate_formula(kT, m, T)
W_golden, W_loss = golden_rule()
# tolerance covers second-order sound-speed terms and the broadening
assert abs(W_golden / W_formula - 1) < 0.01
assert abs(W_loss / W_formula - 1) < 0.01


# --- Inelastic Boltzmann equation, variational solution
def mobility_inelastic(mass, temp, nbasis=4, slow=1.0):
    """slow < 1 lowers the sound speed at fixed rho v^2."""
    kt = kB * temp
    sound, dens = v * slow, rho / slow**2
    kth = np.sqrt(2 * mass * kt) / hbar
    s = sound / np.sqrt(2 * kt / mass)
    xs, wx = gauss(0, 7, 300)
    tq, wq = gauss(0, 1, 80)
    x = xs[:, None]
    low = np.maximum(0, 2 * (s - x))
    span = 2 * (x + s) - low
    q = low + span * tq
    xf = np.sqrt(x**2 + 2 * s * q)               # speed after absorption
    cos_turn = (x + q * (-q / (2 * x) + s / x)) / xf
    pref = Xi**2 * mass * kth**2 / (4 * pi * dens * sound * hbar**2)
    maxwell = 4 / np.sqrt(pi) * xs**2 * np.exp(-xs**2) * wx
    weight = (maxwell[:, None] * span * wq * pref
              * q**2 / np.expm1(2 * s * q) / x)
    C = np.empty((nbasis, nbasis))
    for i in range(nbasis):
        for j in range(nbasis):
            change = (x**(i + j) + xf**(i + j)
                      - cos_turn * (x**i * xf**j + xf**i * x**j))
            C[i, j] = (weight * change).sum() / 3
    b = np.array([(maxwell * xs**i * hbar * kth * xs / mass).sum()
                  for i in range(nbasis)]) / (3 * kt)
    return e * kt * b @ np.linalg.solve(C, b)


mu = mobility_formula(m, T)
mu_inel = mobility_inelastic(m, T)
assert abs(mu_inel / mu - 1) < 0.02
assert abs(mobility_inelastic(m, T, slow=0.25) / mu - 1) < 0.002
assert abs(mobility_inelastic(m, T, 5) / mu_inel - 1) < 1e-3
assert abs(mobility_inelastic(m, 20, 5) / mobility_inelastic(m, 20) - 1) < 0.01
power_m = np.log2(mobility_inelastic(2 * m, T) / mu_inel)
power_T = np.log2(mobility_inelastic(m, 2 * T) / mu_inel)
assert abs(power_m + 2.5) < 0.03 and abs(power_T + 1.5) < 0.03


# --- Elastic mobility for any squared matrix element times volume
def mobility_elastic(strength):
    y, wy = gauss(0, 7, 240)
    w, ww = gauss(0, 1, 240)                     # w = sin(angle/2)
    k = np.sqrt(2 * m * kT) / hbar * y
    dos = m * k / (2 * pi**2 * hbar**2)
    q = 2 * k[:, None] * w
    mean = (4 * w**3 * ww * strength(q)).sum(axis=1)
    tau = hbar / (2 * pi * dos * mean)
    return e / m * (2 * y**4 * np.exp(-y**2) * tau * wy).sum() / gamma(2.5)


eps = eps_static * eps0
debye = np.sqrt(eps * kT / (e**2 * density))
adp = Xi**2 * kT / (rho * v**2)
mu_elastic = mobility_elastic(lambda q: adp + 0 * q)
assert abs(mu_elastic / mu - 1) < 1e-4
mu_screened = mobility_elastic(
    lambda q: adp * (q**2 / (q**2 + debye**-2))**2)
mu_piezo = mobility_elastic(lambda q: coupling_K2 * e**2 * kT / (eps * q**2))
mu_impurity = mobility_elastic(
    lambda q: density * (e**2 / (eps * (q**2 + debye**-2)))**2)

# --- Polar optical absorption by a slow electron
omega = phonon_eV * e / hbar
n_opt = 1 / np.expm1(hbar * omega / kT)
contrast = 1 / eps_high - 1 / eps_static
alpha = (e**2 * contrast / (4 * pi * eps0 * hbar)
         * np.sqrt(m / (2 * hbar * omega)))
W_polar = 2 * alpha * omega * n_opt
q0 = np.sqrt(2 * m * omega / hbar)
qg = np.linspace(0.5, 1.5, 20001) * q0
sig = 0.01 * hbar * omega
peak = np.exp(-0.5 * ((hbar**2 * qg**2 / (2 * m) - hbar * omega) / sig)**2)
peak /= sig * np.sqrt(2 * pi)
W_polar_num = (2 * pi / hbar / (2 * pi**2) * e**2 * hbar * omega * contrast
               / (2 * eps0) * n_opt * peak.sum() * (qg[1] - qg[0]))
assert abs(W_polar_num / W_polar - 1) < 0.005
mu_polar = e / (m * W_polar)

# --- Degeneracy, nonparabolic band, unequal masses
Nc = 2 * (m * kT / (2 * pi * hbar**2))**1.5


def filling(eta):
    return 2 / np.sqrt(pi) * quad(
        lambda y: 2 * y**2 * expit(eta - y**2), 0, 10)[0]


eta = brentq(lambda z: filling(z) - density / Nc, -15, 5)
degenerate = np.log1p(np.exp(eta)) / filling(eta)
a = (1 - mass_ratio)**2 / gap_eV * kT / e
top = quad(lambda x: x * (1 + a*x) / (1 + 2*a*x)**2 * np.exp(-x), 0, 60)[0]
bottom = quad(lambda x: np.sqrt(x * (1 + a*x)) * (1 + 2*a*x)
              * np.exp(-x), 0, 60)[0]
nonparabolic = top / bottom * gamma(1.5)
m_dos = (m_par * m_perp**2)**(1 / 3)
across = mass_ratio**2.5 / (m_dos**1.5 * m_perp)
along = mass_ratio**2.5 / (m_dos**1.5 * m_par)

# --- Derived example numbers
v_th = np.sqrt(2 * kT / m)
s_th = v / v_th
tau_kT = 1 / W_formula
path = pi * hbar**4 * rho * v**2 / (m**2 * Xi**2 * kT)
assert abs(path / (v_th * tau_kT) - 1) < 1e-10
tau_factor = quad(lambda x: x * np.exp(-x), 0, 60)[0] / gamma(2.5)
assert abs(e / m * tau_factor * tau_kT / mu - 1) < 1e-8
mu_sum = 1 / sum(1 / z for z in (mu, mu_polar, mu_piezo, mu_impurity))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


cm2 = 1e4
show("Effective mass", mass_ratio, "electron masses")
show("Deformation potential", Xi_eV, "eV")
show("Mass density", rho / 1000, "g/cm3")
show("Longitudinal sound speed", v / 1000, "km/s")
show("Temperature", T, "K")
show("Thermal energy kT", kT / e * 1000, "meV")
show("Elastic stiffness rho v^2", rho * v**2 / 1e9, "GPa")
show("Electron speed at E=kT", v_th / 1000, "km/s")
show("Sound speed / electron speed at E=kT", s_th)
show("Backscattering phonon energy 4 s kT", 4 * s_th * kT / e * 1000, "meV")
show("Rate at E=kT, formula", W_formula / 1e12, "1/ps")
show("Rate at E=kT, full golden rule", W_golden / 1e12, "1/ps")
show("Momentum-loss rate, full golden rule", W_loss / 1e12, "1/ps")
show("Relaxation time at E=kT", tau_kT * 1e12, "ps")
show("Mean free path", path * 1e9, "nm")
show("Averaged time / time at E=kT", tau_factor)
show("Acoustic mobility, formula", mu * cm2, "cm2/Vs")
show("Acoustic mobility, inelastic Boltzmann", mu_inel * cm2, "cm2/Vs")
show("Mass exponent, inelastic, m to 2m", power_m, "", ".3f")
show("Temperature exponent, inelastic, T to 2T", power_T, "", ".3f")
for temp in (20, 100, 450):
    value = mobility_formula(m, temp)
    ratio = mobility_inelastic(m, temp) / value
    show(f"Acoustic mobility at {temp} K, formula", value * cm2, "cm2/Vs")
    show(f"Inelastic / formula mobility at {temp} K", ratio, "", ".4f")
print("Neglected effects at 300 K")
show("Electron and donor density", density / 1e6, "cm^-3")
show("Static dielectric constant", eps_static)
show("High-frequency dielectric constant", eps_high)
show("Polar optical phonon energy", phonon_eV * 1000, "meV")
show("Optical phonon number", n_opt)
show("Froehlich coupling constant", alpha)
show("Polar optical mobility, slow-electron estimate", mu_polar*cm2, "cm2/Vs")
show("Piezoelectric coupling squared", coupling_K2)
show("Piezoelectric mobility", mu_piezo * cm2, "cm2/Vs")
show("Ionized-impurity mobility", mu_impurity * cm2, "cm2/Vs")
show("Combined mobility, reciprocal sum (rough)", mu_sum * cm2, "cm2/Vs")
show("Acoustic share of combined resistance", 100 * mu_sum / mu, "%")
show("Debye screening length", debye * 1e9, "nm")
show("Screened / unscreened acoustic mobility", mu_screened / mu, "", ".4f")
show("Effective density of states", Nc / 1e6, "cm^-3")
show("Degenerate / nondegenerate mobility", degenerate, "", ".5f")
show("Band gap for nonparabolicity", gap_eV, "eV")
show("Nonparabolic / parabolic mobility, no overlap factor", nonparabolic, "", ".4f")
show("Mass along axis", m_par, "electron masses")
show("Mass across axis", m_perp, "electron masses")
show("Along-axis / isotropic-model mobility", along, "", ".3f")
show("Across-axis / isotropic-model mobility", across, "", ".3f")
show("Field where acoustic drift equals sound speed", v / mu / 100, "V/cm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Effective mass: 0.2 electron masses
Deformation potential: 8 eV
Mass density: 6.1 g/cm3
Longitudinal sound speed: 8 km/s
Temperature: 300 K
Thermal energy kT: 25.85 meV
Elastic stiffness rho v^2: 390.4 GPa
Electron speed at E=kT: 213.2 km/s
Sound speed / electron speed at E=kT: 0.03752
Backscattering phonon energy 4 s kT: 3.88 meV
Rate at E=kT, formula: 0.3175 1/ps
Rate at E=kT, full golden rule: 0.3164 1/ps
Momentum-loss rate, full golden rule: 0.3161 1/ps
Relaxation time at E=kT: 3.15 ps
Mean free path: 671.6 nm
Averaged time / time at E=kT: 0.7523
Acoustic mobility, formula: 2.084e+04 cm2/Vs
Acoustic mobility, inelastic Boltzmann: 2.091e+04 cm2/Vs
Mass exponent, inelastic, m to 2m: -2.495
Temperature exponent, inelastic, T to 2T: -1.503
Acoustic mobility at 20 K, formula: 1.21e+06 cm2/Vs
Inelastic / formula mobility at 20 K: 1.0563
Acoustic mobility at 100 K, formula: 1.083e+05 cm2/Vs
Inelastic / formula mobility at 100 K: 1.0109
Acoustic mobility at 450 K, formula: 1.134e+04 cm2/Vs
Inelastic / formula mobility at 450 K: 1.0024
Neglected effects at 300 K
Electron and donor density: 1e+16 cm^-3
Static dielectric constant: 8.9
High-frequency dielectric constant: 5.3
Polar optical phonon energy: 92 meV
Optical phonon number: 0.02931
Froehlich coupling constant: 0.4151
Polar optical mobility, slow-electron estimate: 2586 cm2/Vs
Piezoelectric coupling squared: 0.02
Piezoelectric mobility: 7306 cm2/Vs
Ionized-impurity mobility: 4.482e+04 cm2/Vs
Combined mobility, reciprocal sum (rough): 1684 cm2/Vs
Acoustic share of combined resistance: 8.081 %
Debye screening length: 35.66 nm
Screened / unscreened acoustic mobility: 1.0058
Effective density of states: 2.244e+18 cm^-3
Degenerate / nondegenerate mobility: 0.99935
Band gap for nonparabolicity: 3.4 eV
Nonparabolic / parabolic mobility, no overlap factor: 0.9544
Mass along axis: 0.2 electron masses
Mass across axis: 0.22 electron masses
Along-axis / isotropic-model mobility: 0.909
Across-axis / isotropic-model mobility: 0.826
Field where acoustic drift equals sound speed: 38.39 V/cm
ALL CHECKS PASSED
```
